# Three-phase interface trap model and dose loss in a fin

**Student:** A doped silicon fin is annealed under its oxide. For the wall between them I would write one condition: dopant crosses at a rate proportional to $C_1-mC_2$, with $m$ the segregation coefficient. Why add a third phase?

**Lecturer:** Your condition sends into the oxide every atom that leaves the silicon. The wall itself stores nothing. Suppose it can hold atoms. Then it needs its own variable, an amount per area, and that makes it the third phase of the Lau–Orlowski–Mader model.

Let phase 1 be silicon and phase 2 oxide. $C_1$ and $C_2$ are the dopant concentrations right beside the interface, per volume. The interface has $N_{\max}$ trap sites per area, each holding at most one atom, and $N$ of them are filled. Count the flux $F_i$ as positive when it runs from phase $i$ into the interface:

$$F_i=a_iC_i\,(N_{\max}-N)-e_iN,\qquad i=1,2.$$

The capture coefficient $a_i$ has units cm³/s and the emission rate $e_i$ has units 1/s. All four are positive constants at the anneal temperature. The interface stands still, and every atom that crosses it stops in a trap on the way.

**Student:** And what should come out?

**Lecturer:** Four statements. Write $A=a_1C_1+a_2C_2$ for the total capture rate of an empty site and $E=e_1+e_2$ for the total emission rate of a filled one.

1. With $C_1$ and $C_2$ held fixed, the steady filling is $N=N_{\max}A/(A+E)$.
2. With no flux, $C_1/C_2=m$, where $m=a_2e_1/(a_1e_2)$.
3. With no flux, the trapped dose per area follows a Langmuir isotherm in $C_1$ that saturates at $N_{\max}$.
4. In the dilute limit $A\ll E$, your two-phase law returns, with transfer coefficient $h=N_{\max}a_1e_2/(e_1+e_2)$.

## First route: balance over all the sites

**Lecturer:** Traps fill by what flows in from both sides:

$$\frac{dN}{dt}=F_1+F_2=A\,(N_{\max}-N)-E\,N.$$

For fixed concentrations this is a linear equation. Starting from $N(0)=N_0$, its solution is

$$N(t)=N_s+(N_0-N_s)\,e^{-(A+E)t},\qquad N_s=N_{\max}\frac{A}{A+E}.$$

The exponential dies out, so every starting value leads to $N_s$. That is statement 1.

**Student:** At steady state $F_1+F_2=0$. Doesn't that already mean no flux?

**Lecturer:** No. It means that what enters from silicon leaves into oxide. Call this through-flux $J=F_1=-F_2$, positive from silicon to oxide. The empty sites number $N_{\max}-N_s=N_{\max}E/(A+E)$, so

$$J=\frac{N_{\max}}{A+E}\left[a_1C_1(e_1+e_2)-e_1(a_1C_1+a_2C_2)\right].$$

The terms $a_1e_1C_1$ cancel:

$$J=N_{\max}\,\frac{a_1e_2C_1-a_2e_1C_2}{A+E}.$$

No flux now means a zero numerator, $a_1e_2C_1=a_2e_1C_2$. That gives $C_1/C_2=a_2e_1/(a_1e_2)=m$, statement 2.

**Student:** $N_{\max}$ has dropped out of $m$. I expected more traps to pull more dopant out of the silicon.

**Lecturer:** They do change how much dopant is stored. They don't change the ratio $C_1/C_2$, because $N_{\max}$ multiplies both directions of the crossing. To see the storage, put $a_2C_2=a_1C_1e_2/e_1$ into $A$. Then $A=a_1C_1E/e_1$, and

$$N=N_{\max}\frac{a_1C_1}{a_1C_1+e_1}=N_{\max}\frac{C_1}{C_1+C_h},\qquad C_h=\frac{e_1}{a_1}.$$

This is the Langmuir isotherm of statement 3. Half the sites are filled at $C_1=C_h$, and $N\to N_{\max}$ as $C_1\to\infty$.

**Student:** Now give me back my two-phase law.

**Lecturer:** Take $a_1e_2$ out of the numerator of $J$ and let $\theta=N_s/N_{\max}$, so that $1-\theta=E/(A+E)$:

$$J=h\,(1-\theta)\,(C_1-mC_2),\qquad h=N_{\max}\frac{a_1e_2}{e_1+e_2}.$$

When $A\ll E$, $\theta$ tends to zero and $J\to h(C_1-mC_2)$. That is statement 4. The factor $N_{\max}$ gives $h$ the units of a velocity, cm⁻² times cm³/s.

**Student:** I'd like to see how far $1-\theta$ can move.

**Lecturer:** Take a model interface. All its parameters are assumed: $a_1$ = 10⁻²¹ cm³/s, $a_2$ = 10⁻²¹ cm³/s, $e_1$ = 0.02 s⁻¹, $e_2$ = 0.005 s⁻¹ and $N_{\max}$ = 2 × 10¹³ cm⁻². They give $m$ = 4.00, $C_h$ = 2.00 × 10¹⁹ cm⁻³ and $h$ = 4.00 × 10⁻⁹ cm/s. Hold $C_1$ at 10²⁰ cm⁻³ and $C_2$ at zero. The filling settles with time constant $1/(A+E)$ = 8.00 s, and $1-\theta$ = 0.200. The flux is the dilute law's value multiplied by that factor. At $C_1$ = 10¹⁸ cm⁻³ the factor is 0.962.

## Second route: the life of one site

**Student:** Everything so far came from one differential equation. If I distrust it, what else do you have?

**Lecturer:** Forget the balance and watch a single site. It is empty for a while, then filled for a while, then empty again. One empty spell plus the filled spell after it is a cycle. We need two averages: how long the spells last, and where the atom came from and went.

Start with the empty spell. Atoms from phase $i$ are captured at random with constant rate $a_iC_i$. The site is still empty after time $t$ with probability $e^{-At}$, so the mean empty spell is

$$\tau_0=\int_0^\infty t\,A\,e^{-At}\,dt=\frac1A.$$

The probability that the captured atom comes from silicon is

$$p_1=\int_0^\infty a_1C_1\,e^{-At}\,dt=\frac{a_1C_1}{A}.$$

A filled site obeys the same reasoning with rates $e_1$ and $e_2$. Its mean filled spell is $\tau_1=1/E$, and the atom leaves into silicon with probability $q_1=e_1/E$. The oxide takes the remainders, $p_2=1-p_1$ and $q_2=1-q_1$.

**Student:** Averages over spells aren't averages over time. How do you get a filling from them?

**Lecturer:** By the renewal-reward theorem. If the cycles are independent, share one distribution and have a finite mean length, the long-run fraction of time spent filled is the mean filled time per cycle divided by the mean cycle length:

$$\theta=\frac{\tau_1}{\tau_0+\tau_1}=\frac{1/E}{1/A+1/E}=\frac{A}{A+E}.$$

With $N_{\max}$ such sites per area in a stationary state, the mean filling is $N=N_{\max}\theta$. That is statement 1 again, and no rate equation for $N$ was solved.

In the model interface with $C_1$ held at 10²⁰ cm⁻³ and $C_2$ at zero, a site waits 10.0 s empty and then 40.0 s filled, on average. The filled share of the cycle is 0.800.

**Student:** And the flux? A site doesn't know about $J$.

**Lecturer:** It doesn't have to. Count crossings. A cycle carries one atom from silicon to oxide if the atom came from silicon and left into oxide, which has probability $p_1q_2$. It carries one the other way with probability $p_2q_1$. In the two remaining cases the atom returns to the phase it came from, and nothing crosses. The mean net transfer per cycle is

$$p_1q_2-p_2q_1=p_1(1-q_1)-(1-p_1)q_1=p_1-q_1.$$

Here I used that the place an atom leaves to is independent of where it came from. Divide by the mean cycle length and multiply by the number of sites:

$$J=N_{\max}\frac{p_1-q_1}{1/A+1/E}.$$

**Student:** So no flux means $p_1=q_1$. In words, silicon supplies the same share of arrivals as it receives of departures.

**Lecturer:** Yes, and then the oxide shares match too, $p_2=q_2$. Divide one equality by the other:

$$\frac{a_1C_1}{a_2C_2}=\frac{e_1}{e_2}\quad\Rightarrow\quad\frac{C_1}{C_2}=\frac{a_2e_1}{a_1e_2}=m.$$

That is statement 2. The equality $p_1=q_1$ also reads $A/E=a_1C_1/e_1=C_1/C_h$. The filled fraction depends on $A/E$ alone, since $\theta=(A/E)/(1+A/E)$. Therefore

$$N=N_{\max}\frac{C_1/C_h}{1+C_1/C_h},$$

the isotherm of statement 3.

**Student:** One left, the dilute limit.

**Lecturer:** When $A\ll E$, the filled spell is short compared with the empty one and the cycle length tends to $1/A$. Then

$$J\to N_{\max}A\,(p_1-q_1)=N_{\max}\left(a_1C_1-\frac{e_1}{E}\,(a_1C_1+a_2C_2)\right).$$

Collect the terms in $C_1$, using $1-e_1/E=e_2/E$:

$$J\to N_{\max}\frac{a_1e_2C_1-a_2e_1C_2}{E}=h\,(C_1-mC_2).$$

This limit also explains $h$. Empty sites capture silicon-side atoms at the rate $N_{\max}a_1C_1$ per area, and the fraction $e_2/(e_1+e_2)$ of them goes on into the oxide.

## What each route assumes

**Student:** Both routes use the same $a_i$ and $e_i$. Have you just done one derivation twice?

**Lecturer:** They share some premises: at most one atom per site, constant coefficients, a fixed interface, and concentrations held fixed while the steady state is established. Beyond those, the premises differ.

The first route assumes that the flux law holds at every instant: capture proportional to the number of empty sites, emission proportional to the number of filled ones. It doesn't follow individual sites. Atoms may hop from trap to trap along the interface, provided the flux law still holds, because a hop leaves $N$ unchanged. In return the route gives the transient as well as the steady state.

The second route assumes independent sites, whose cycles are independent and alike. A hop from one trap to another would break that. But it uses the filled spell through its mean and its exit probabilities alone, so the spell need not have an exponential distribution.

**Student:** Show me a case where that matters.

**Lecturer:** Let a trapped atom pass through two stages before it escapes, each left at rate $2E$. The mean filled spell is $1/(2E)+1/(2E)=1/E$, as before. Keep the same exit probabilities. Let $P_0$, $P_a$ and $P_b$ be the probabilities of empty, first stage and second stage. At steady state $AP_0=2EP_a=2EP_b$, so $P_a+P_b=P_0A/E$, and the filled fraction is again $A/(A+E)$.

The transient is different. Decaying solutions $e^{-st}$ of the three-state equations require

$$s^2-(A+4E)\,s+4E(A+E)=0.$$

Insert the first route's decay rate, $s=A+E$. The left side becomes $E(A+E)$, which isn't zero. So the second route's steady results cover this trap, while the first route's transient doesn't describe it.

## The dose a fin loses

**Student:** My fin is a closed box. Nobody holds $C_1$ fixed while the traps fill, so which of your statements may I use?

**Lecturer:** Not the transfer law during the filling, since then $F_1\neq-F_2$. Use the final state. Take a tall fin of width $w$, count its two sidewalls alone, and put oxide of thickness $t_{ox}$ on each, sealed on the outside. Anneal until nothing changes. The oxide's content is constant, so $F_2=0$. The filling is constant, so $F_1=0$ as well. Statements 2 and 3 hold.

Let dopant move by Fick's law with no drift. Without flux, both concentrations are then uniform. If the fin starts at concentration $C_0$ with clean oxide and empty traps, conservation per area of one sidewall reads

$$wC_0=wC_1+2N+2t_{ox}C_2.$$

Insert $C_2=C_1/m$ and the isotherm, and write $w_e=w+2t_{ox}/m$:

$$wC_0=w_eC_1+\frac{2N_{\max}C_1}{C_1+C_h}.$$

Multiplying by $C_1+C_h$ gives a quadratic whose roots have a negative product, so one root is positive:

$$C_1=\frac{-B+\sqrt{B^2+4w_ewC_0C_h}}{2w_e},\qquad B=w_eC_h+2N_{\max}-wC_0.$$

The trapped share of the original dose is

$$\varphi=\frac{2N}{wC_0}=\frac{2N_{\max}}{2N_{\max}+w_e(C_1+C_h)}.$$

**Student:** Numbers, please, for a narrow fin and a wide one.

**Lecturer:** Keep the model interface and assume $t_{ox}$ = 2 nm.

| $w$ (nm) | $C_0$ (cm⁻³) | $C_1/C_0$ | $\theta$ | $\varphi$ |
|---|---|---|---|---|
| 6 | 10¹⁸ | 0.224 | 0.0111 | 0.739 |
| 6 | 10²⁰ | 0.459 | 0.697 | 0.464 |
| 60 | 10¹⁸ | 0.747 | 0.0360 | 0.240 |
| 60 | 10²⁰ | 0.930 | 0.823 | 0.0549 |

**Student:** At the higher doping the narrow fin has the emptier traps, yet it loses the larger share. That looks backwards.

**Lecturer:** Divide the conservation law by $w$. The traps enter as $2N/w$, and $2/w$ is the surface-to-volume ratio. A smaller $w$ makes both loss terms larger at given $C_1$, so $C_1$ must end lower. Lower $C_1$ means a lower $\theta$. But $w_e(C_1+C_h)$ has shrunk as well, and so $\varphi$ rises. For a round wire of radius $R$ the ratio is $2\pi R/(\pi R^2)=2/R$.

**Student:** And more doping lowers the lost share because the traps run out?

**Lecturer:** Yes. Raising $C_0$ raises $C_1$, which lowers $\varphi$, while the trapped dose $2N$ climbs towards its ceiling $2N_{\max}$. At low doping, $C_1\ll C_h$, the share tends to $2N_{\max}/(2N_{\max}+w_eC_h)$, independent of $C_0$.

Now compare your opening condition. With the same $m$ and no storage at the wall, the fin would keep the fraction $w/w_e$, which is 0.857 for the narrow one. With traps, at $C_0$ = 10²⁰ cm⁻³, it keeps 0.459. The difference is the work of the third phase.